Dear colleague,

A wafer point collects its dose while it crosses the exposure slit. If the image moves relative to that point during the crossing, the resist records an average image. The six problems below turn this average into a modulation factor, first for sideways motion and then for the height sweep that a tilted wafer produces.

**Conventions.** The scan runs along $y$, the optical axis along $z$, and the lines of the pattern run along $y$. The image is then periodic in $x$ with pitch $p$, and $k=2\pi/p$. The scan speed $v$ is constant and the slit, of length $s$ along $y$, is uniformly lit, so every instant of the exposure window $T=s/v$ has equal weight. Angle brackets denote the average over this window. For a displacement $e(t)$, the moving average is $\mathrm{MA}=\langle e\rangle$ and the moving standard deviation is $\mathrm{MSD}=\langle (e-\mathrm{MA})^2\rangle^{1/2}$.

## Problem 1: What does averaging do to one harmonic?

The image $I(x)$ is displaced by $e(t)$ along $x$ without changing its shape. Find the recorded fundamental.

**Solution.** At each instant the wafer point at $x$ receives $I(x-e)$. With $f(e)$ the distribution of displacements in the window, the recorded image is the convolution
$$\bar I(x)=\int f(e)\,I(x-e)\,de .$$
Write $e=\mathrm{MA}+\xi$, with $\langle\xi\rangle=0$. The harmonic $\cos kx$ becomes
$$\langle\cos k(x-e)\rangle=\cos k(x-\mathrm{MA})\,\langle\cos k\xi\rangle+\sin k(x-\mathrm{MA})\,\langle\sin k\xi\rangle .$$
If $\xi$ is distributed symmetrically about zero, the last average vanishes. The harmonic is then shifted by MA and multiplied by
$$M=\langle\cos k\xi\rangle .$$
The $n$-th harmonic has $p/n$ in place of $p$ and the same shift. The whole pattern therefore moves by MA, which is an overlay error, while $M$ changes its modulation. For a skewed distribution the sine term can add a further shift.

## Problem 2: What is the factor for three kinds of motion?

Find $M$ for (a) Gaussian jitter, (b) a fast sinusoid of amplitude $a$, and (c) a linear drift of total length $L$ during the window.

**Solution.** (a) The Gaussian integral gives
$$M=\int_{-\infty}^{\infty}\frac{e^{-\xi^2/(2\,\mathrm{MSD}^2)}}{\sqrt{2\pi}\,\mathrm{MSD}}\cos k\xi\,d\xi=e^{-2\pi^2\mathrm{MSD}^2/p^2}.$$

(b) Over a whole number of cycles the phase $\varphi$ is uniform, so
$$M=\frac1{2\pi}\int_0^{2\pi}\cos(ka\sin\varphi)\,d\varphi=J_0(2\pi a/p).$$
If the window holds $N$ cycles and $N$ is not whole, only the unfinished cycle departs from this average. Its weight is below $1/N$, and two averages of $e^{-ik\xi}$ differ by at most 2 in magnitude. The complex factor therefore differs from $J_0$ by less than $2/N$, which tends to zero for a fast vibration.

(c) The displacement is uniform between $-L/2$ and $L/2$:
$$M=\frac1L\int_{-L/2}^{L/2}\cos k\xi\,d\xi=\frac{\sin(\pi L/p)}{\pi L/p}.$$

## Problem 3: How far does the MSD alone fix the loss?

Compare the three motions at equal MSD.

**Solution.** Averaging $\sin^2\varphi$ gives $\mathrm{MSD}=a/\sqrt2$ for the sinusoid, and averaging $\xi^2$ gives $\mathrm{MSD}=L/\sqrt{12}$ for the drift. Expand the cosine with $u=k\,\mathrm{MSD}$:
$$M=1-\frac{u^2}{2}+\frac{\mu u^4}{24}-\dots,\qquad \mu=\frac{\langle\xi^4\rangle}{\mathrm{MSD}^4}.$$
The leading loss $u^2/2$ is common to all three. The shape of the distribution enters at fourth order through $\mu$.

Take a pitch of 44 nm and an assumed MSD of 4 nm:

| Motion | $\mu$ | $M$ |
|---|---|---|
| Gaussian jitter | 3 | 0.8495 |
| Linear drift, $L=$ 13.9 nm | 9/5 | 0.8447 |
| Sinusoid, $a=$ 5.66 nm | 3/2 | 0.8434 |

The factors fall in the same order as $\mu$.

## Problem 4: When does a tilted wafer sweep through focus?

The wafer surface has slope $\theta=dz/dy$ relative to the focal plane $z=0$. Find $\mathrm{MA}_z$ and $\mathrm{MSD}_z$, the mean and standard deviation of height for one wafer point, (a) if the stage keeps its height, and (b) if it moves vertically so that the surface at the slit centre stays at height $h_0$.

**Solution.** Label a wafer point by its coordinate $u_w$ along the scan. Its position relative to the slit centre is $y=u_w+vt$, and its height is $z=\theta u_w+Z(t)$, where $Z$ is the stage height.

(a) With $Z=Z_0$ the height of the point is constant. Hence $\mathrm{MA}_z=\theta u_w+Z_0$ and $\mathrm{MSD}_z=0$. The tilt gives different points different focus, but no point sweeps through focus.

(b) The surface at the slit centre belongs to the point $u_w=-vt$. Holding it at $h_0$ requires $Z=h_0+\theta vt$, so
$$z=h_0+\theta(u_w+vt)=h_0+\theta y .$$
As $y$ runs from $-s/2$ to $s/2$, every point makes the same linear sweep of length $D=|\theta|s$. Therefore
$$\mathrm{MA}_z=h_0,\qquad \mathrm{MSD}_z=\frac{|\theta|\,s}{\sqrt{12}} .$$

## Problem 5: What does a height error do to the image?

Height does not displace the image as $e$ did, so its effect has to be derived. Take a model with coherent light arriving along the axis, an unobscured and aberration-free pupil, and the electric field along the lines. Only the diffraction orders $0$ and $\pm1$ pass, with real amplitudes $a_0$, $a_1$, $a_1$. Find the intensity in vacuum at height $z$.

**Solution.** The first orders travel at an angle whose sine is $\lambda/p$. Along $z$ they gain phase more slowly than the zero order, by
$$q=\frac{2\pi}{\lambda}\left[1-\sqrt{1-(\lambda/p)^2}\right]$$
per unit height. The three fields are parallel, so their amplitudes add as scalars. Up to a common phase,
$$E=a_0+2a_1\cos(kx)\,e^{-iqz},$$
$$|E|^2=a_0^2+2a_1^2+4a_0a_1\cos(qz)\cos kx+2a_1^2\cos 2kx .$$
Height multiplies the fundamental by $\cos qz$. It leaves the mean intensity and the second harmonic unchanged.

## Problem 6: How much modulation does the tilt cost?

Apply the chain to case (b) of Problem 4. Use $\lambda=$ 13.5 nm, a numerical aperture of 0.33, and the pitch of 44 nm. The model scanner has an assumed slit length of 2 mm, an assumed residual slope of 40 nm/mm and an assumed focus offset $h_0$ of 20 nm.

**Solution.** Here $\lambda/p=$ 0.307. This lies below the numerical aperture, and twice this value lies above it, so the three-order image applies. Averaging $\cos qz$ over the sweep gives
$$C=\frac1s\int_{-s/2}^{s/2}\cos q(h_0+\theta y)\,dy=\cos(q\,\mathrm{MA}_z)\,\frac{\sin(qD/2)}{qD/2},\qquad \frac{qD}{2}=\sqrt3\,q\,\mathrm{MSD}_z .$$
The second factor is the drift result of Problem 2, with $L$ replaced by $D$ and $p$ by the axial period $P_z=2\pi/q$. The mean plays a different role: $\mathrm{MA}$ along $x$ shifts the pattern, while $\mathrm{MA}_z$ changes its modulation.

| Quantity | Value |
|---|---|
| Axial period $P_z$ | 280 nm |
| Sweep $D$ | 80.0 nm |
| $\mathrm{MSD}_z$ | 23.1 nm |
| $C$ from the sweep alone ($h_0=0$) | 0.871 |
| $C$ with the focus offset | 0.785 |

**At the line edge.** For a thin mask with equal lines and spaces of amplitude transmission 0 and 1, $a_0=1/2$ and $a_1=1/\pi$. At $x=p/4$ the averaged intensity is $a_0^2$ for any $C$, so a resist threshold set at $a_0^2$ keeps this edge in place. The normalised slope there, with line width $p/2$, is
$$\frac p2\,\frac{|\bar I'|}{\bar I}=8\,|C| .$$
It falls from 8 in perfect focus to 6.97 with the sweep alone, and to 6.28 with the offset as well.

**A tilt budget.** Suppose you require $C\ge$ 0.95 at $h_0=0$. Put $X=qD/2$. The function $\sin X/X$ falls steadily for $0<X<\pi$, because the numerator of its derivative, $X\cos X-\sin X$, starts at zero and has slope $-X\sin X<0$. For $X\ge\pi$ its magnitude is at most $1/\pi$, so no larger sweep meets the requirement. The single root $X_0$ of $\sin X/X=$ 0.95 gives
$$|\theta|_{\max}=\frac{2X_0}{q\,s},$$
which is 24.6 nm/mm for this model. The assumed slope exceeds it.

**Height against sideways motion.** To leading order the losses are $q^2\mathrm{MSD}_z^2/2$ and $k^2\mathrm{MSD}^2/2$. Equal small losses therefore allow $\mathrm{MSD}_z$ to be $k/q=P_z/p=$ 6.36 times the sideways MSD.